# Contrast fading of two displaced pole images

Dear Marta,

Your lines have a pitch of 20 nm and are printed at a numerical aperture of 0.55 with two illumination poles. Each pole forms its own fringe pattern, and the thick mask displaces the two patterns against each other. The question is how much contrast survives in their sum. I first set up the two images, then show a wrong calculation, labelled as such, and then repair it.

## The two images

Let $x$ run across the lines, in wafer coordinates, and let $p$ be the pitch and $k=2\pi/p$. The wavelength is $\lambda=$ 13.5 nm. I treat each pole as a point and take the electric field at the wafer along the lines, so that amplitudes add as scalars. The poles are placed so that the diffraction orders of the first reach the wafer at the sines $(m-\tfrac12)\lambda/p$, and those of the second at $(m+\tfrac12)\lambda/p$, with integer $m$.

The two innermost orders of each pole have sines of magnitude $\lambda/(2p)=$ 0.338, which is inside the aperture. The next ones have magnitude $3\lambda/(2p)=$ 1.01, which is outside. I take the pupil to be clear at the two inner positions. Each pole then gives two-beam interference. With amplitudes $a,b>0$ and a relative phase $\psi$, the first pole gives

$$
\left|a\,e^{-ikx/2}+b\,e^{i(kx/2+\psi)}\right|^2=a^2+b^2+2ab\cos(kx+\psi). \tag{1}
$$

This is a sinusoid with a crest at $x_1=-\psi/k$. I define contrast as $(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$, so its contrast is $C=2ab/(a^2+b^2)$.

Let the mask, together with its chief ray, be symmetric under $x\to-x$, and let this reflection exchange the pole positions. The second image is then the mirror image of the first, apart from its brightness. It has the same $C$ and a crest at $x_2=+\psi/k$. The relative shift is

$$
D=x_2-x_1=\frac{2\psi}{k},\qquad\text{so}\qquad \psi=\frac{kD}{2}=\frac{\pi D}{p}. \tag{2}
$$

Each image has moved by $D/2$ from the symmetry plane, in opposite directions.

The poles are mutually incoherent, so their intensities add. Let $w_1$ and $w_2$ be their fractions of the mean intensity, with $w_1+w_2=1$. In units of the total mean intensity,

$$
I(x)=1+C\left[w_1\cos(kx+\psi)+w_2\cos(kx-\psi)\right]. \tag{3}
$$

## A wrong attempt

**The calculation in this section is wrong, and so is its result.**

Two sinusoids of equal period, with amplitudes $w_1$ and $w_2$ and phase difference $\varphi$, add to a sinusoid of amplitude

$$
\sqrt{w_1^2+w_2^2+2w_1w_2\cos\varphi}. \tag{4}
$$

Each image is displaced by $D/2$, so the phase to insert is

$$
\varphi=k\,\frac{D}{2}=\frac{\pi D}{p}. \qquad\textbf{(wrong)} \tag{5}
$$

The total contrast would follow as

$$
C_{\rm wrong}=C\sqrt{w_1^2+w_2^2+2w_1w_2\cos\frac{\pi D}{p}}, \qquad\textbf{(wrong)} \tag{6}
$$

and for equal poles, $w_1=w_2=\tfrac12$, as

$$
C_{\rm wrong}=C\left|\cos\frac{\pi D}{2p}\right|. \qquad\textbf{(wrong)} \tag{7}
$$

For an assumed relative shift of 4 nm, equation (7) claims that a fraction 0.951 of the single-pole contrast survives.

## The symptom

Take equal poles and shift one image against the other by half a period, $D=p/2$. Every crest of one image then lies on a trough of the other. Equation (3), with $\psi=\pi/2$, gives

$$
\tfrac12\cos\!\left(kx+\tfrac{\pi}{2}\right)+\tfrac12\cos\!\left(kx-\tfrac{\pi}{2}\right)=0,
$$

so the intensity is uniform and the contrast is zero. Equation (7) instead gives $C\cos(\pi/4)=C/\sqrt2$, a fraction 0.707 of the single-pole contrast in an image that has no fringes.

A shift by a full period exposes the same fault. At $D=p$ the two images coincide, and the contrast must be $C$ for any weights. Equation (6) gives $C|w_1-w_2|$, which vanishes for equal poles.

A thin model mask turns this second check into a concrete case. Let its reflection amplitude be 0 for $|x|<p/4$ and 1 over the rest of the period. Its zeroth Fourier coefficient is $\tfrac12$, and its first is

$$
\frac1p\int_{p/4}^{3p/4}\cos(kx)\,dx=-\frac1\pi .
$$

The negative sign means $\psi=\pi$, and equation (2) gives $D=p$. The images coincide, with contrast

$$
C=\frac{2\cdot\frac12\cdot\frac1\pi}{\frac14+\frac1{\pi^2}}=\frac{4\pi}{\pi^2+4},
$$

which is 0.906. Equation (7) predicts zero. If the origin is moved by $p/2$, to the centre of the reflecting stripe, the first coefficient becomes $+1/\pi$. Now $\psi=0$ and $D=0$, and equation (7) returns the full contrast. The same mask has received two different contrasts from two choices of origin, so equation (7) cannot be right.

## The faulty line

The faulty line is (5). Equation (4) is correct, but its $\varphi$ is the difference between the phases of the two sinusoids. In equation (3) these phases are $+\psi$ and $-\psi$, so

$$
\varphi=\psi-(-\psi)=2\psi=kD=\frac{2\pi D}{p}. \tag{8}
$$

Line (5) inserted $\psi$, the phase of one image relative to the symmetry plane. That phase belongs to half the relative shift. The interference term compares the images with each other and needs the full shift.

## The mended derivation

Write equation (3) with one complex number that collects both images:

$$
I(x)=1+C\,\mathrm{Re}\!\left[Z\,e^{ikx}\right],\qquad Z=w_1e^{ikD/2}+w_2e^{-ikD/2}. \tag{9}
$$

The half shifts stand correctly in the two exponents, because each exponent describes one image. As $x$ runs through a period, the real part of $Ze^{ikx}$ runs between $-|Z|$ and $+|Z|$. Hence $I_{\max}=1+C|Z|$ and $I_{\min}=1-C|Z|$, and the contrast of the sum is $C_{\rm tot}=C|Z|$.

In the squared modulus, the cross terms combine one exponent with the conjugate of the other, and the two halves add up:

$$
|Z|^2=w_1^2+w_2^2+w_1w_2\left(e^{ikD}+e^{-ikD}\right)=w_1^2+w_2^2+2w_1w_2\cos(kD).
$$

The result is

$$
\boxed{C_{\rm tot}=C\sqrt{w_1^2+w_2^2+2w_1w_2\cos\frac{2\pi D}{p}}} \tag{10}
$$

With $w_1+w_2=1$ and $1-\cos(kD)=2\sin^2(kD/2)$, the same result reads

$$
C_{\rm tot}=C\sqrt{1-4w_1w_2\sin^2\frac{\pi D}{p}}. \tag{11}
$$

For equal poles $4w_1w_2=1$, and

$$
C_{\rm tot}=C\left|\cos\frac{\pi D}{p}\right|. \tag{12}
$$

The argument $\pi D/p$ in (12) comes from the half-angle identity, applied after the full phase $2\pi D/p$ has been inserted. Halving the shift beforehand halves the angle twice, which is how (7) arose.

The result passes the earlier checks. At $D=p/2$, equation (12) gives zero. At $D=p$, equation (10) gives $C(w_1+w_2)=C$ for any weights. Both choices of origin for the thin mask now give the same contrast.

For small shifts, equation (11) expands to

$$
1-\frac{C_{\rm tot}}{C}= 2w_1w_2\left(\frac{\pi D}{p}\right)^2+O(D^4). \tag{13}
$$

Since (6) is (10) with $D$ replaced by $D/2$, the wrong formula gives one quarter of this leading loss.

## The size of the error for your lines

I keep the assumed relative shift of 4 nm and assume a single-pole contrast of 0.8. By equation (2), the shift corresponds to $\psi=$ 0.628 rad. The table compares equal poles with an assumed unequal pair, whose fractions are 0.6 and 0.4. The numbers belong to this model.

| Quantity | Correct | Wrong |
|---|---:|---:|
| $C_{\rm tot}/C$, equal poles | 0.809 | 0.951 |
| $C_{\rm tot}$, equal poles | 0.647 | 0.761 |
| $C_{\rm tot}/C$, unequal poles | 0.818 | 0.953 |
| $C_{\rm tot}$, unequal poles | 0.654 | 0.762 |

For equal poles the wrong formula overstates the total contrast by 17.6 percent of its correct value. The contrast lost to the shift is 19.1 percent of $C$, while the wrong formula reports 4.89 percent.

The error passes directly into the edge slope. Where the summed intensity crosses its mean, the magnitude of its logarithmic slope is $2\pi C_{\rm tot}/p$. Multiplied by a line width of $p/2$, this gives a normalised slope of $\pi C_{\rm tot}$. For equal poles it is 2.03, and the wrong formula gives 2.39.

The slip also distorts a shift inferred from contrast. Suppose that equal poles give the correct ratio 0.809 and that $D$ is known to lie between 0 and $p/2$. Equation (12) returns

$$
D=\frac p\pi\arccos\frac{C_{\rm tot}}{C},
$$

which is 4 nm. Inverting (7) gives twice this value, 8 nm.

A shift budget inherits the same factor of two. Let the assumed requirement be that at least a fraction 0.9 of the single-pole contrast survives, again with equal poles and $0\le D\le p/2$. The correct limit on the relative shift is 2.87 nm. The wrong formula would allow 5.74 nm, and at that shift the surviving fraction is

$$
\cos\!\left(2\arccos r\right)=2r^2-1,
$$

where $r$ is the required fraction. The value is 0.620, so a mask correction accepted on the wrong budget can miss the requirement.

When you enter a shift in equation (10) or (12), use the distance between the two pole images. If your data give the displacement of each image from the symmetry plane, and the two displacements are equal and opposite, double that displacement first.

Yours,
Henrik